\section*{Cube-Root Electron Density under Compensation by Triply Negative Cation Vacancies}

\section{Definitions and conventions}

A crystal is held at temperature $T$ until its cation vacancies reach equilibrium. All densities are per unit volume:
\begin{itemize}
\item $N$ is the total donor content and $D$ the density of ionized donors not bound to vacancies;
\item $n$ is the density of conduction electrons and $V$ that of isolated vacancies of charge $-3$;
\item $N_s$ is the density of cation sites, on which the donors also sit;
\item $N_c$ is the effective density of states of the conduction band.
\end{itemize}
The Fermi level $E_F$ is measured from the conduction-band edge, so it is negative when it lies in the gap. The vacancy formation energy is
\begin{equation}
E_f=E_0-3E_F .
\end{equation}
The sign follows from the charge: a vacancy of charge $-3$ takes three electrons from a reservoir at $E_F$. The constant $E_0$ is the formation energy with $E_F$ at the band edge. It contains the chemical potential of the removed cation, and it is constant because the host chemical potentials are fixed.

The donor chemical potential is not fixed, since $N$ is the variable. The basic model assumes singly ionized, unbound donors ($D=N$), dilute non-interacting defects, no other charged defects, negligible holes, and $n\ll N_c$ (Boltzmann statistics).

\section{Vacancy density from the free energy}

Let $V$ vacancies form by taking $3V$ electrons out of the band. Neutrality then gives $n=N-3V$. With energies counted from the band edge, the free energy per volume that depends on $V$ is
\begin{equation}
F=VE_0+kTV\left[\ln\frac{V}{N_s}-1\right]
+kTn\left[\ln\frac{n}{N_c}-1\right].
\end{equation}
The second term is the mixing entropy of dilute vacancies, and the third is the free energy of a nondegenerate electron gas. Each bracketed term has the derivative $kT\ln(V/N_s)$ or $kT\ln(n/N_c)$ with respect to its own density. Since $dn/dV=-3$,
\begin{equation}
\frac{dF}{dV}=E_0+kT\ln\frac{V}{N_s}-3kT\ln\frac{n}{N_c}=0 .
\end{equation}
The second derivative, $kT/V+9kT/n$, is positive, so this is the minimum. Solving for $V$ gives
\begin{equation}
V=Kn^3,\qquad K=\frac{N_s}{N_c^3}\,e^{-E_0/kT}. \label{mass}
\end{equation}
The cube records the three electrons held by each vacancy. Inserting \eqref{mass} in neutrality gives
\begin{equation}
n+3Kn^3=N. \label{neutral}
\end{equation}

\section{Solution, limits and local exponent}

Define $n_*=(3K)^{-1/2}$, $u=n/n_*$ and $\nu=N/n_*$. Because $3Kn_*^2=1$, equation \eqref{neutral} becomes
\begin{equation}
u+u^3=\nu .
\end{equation}
The left side increases with $u$, so there is one real root. To find it, put $u=a\sinh\theta$ and use $\sinh3\theta=4\sinh^3\theta+3\sinh\theta$. The terms $a^3\sinh^3\theta+a\sinh\theta$ match this identity if $a^3/4=a/3$, hence $a=2/\sqrt3$. Then $(a/3)\sinh3\theta=\nu$, and
\begin{equation}
n=\frac{2n_*}{\sqrt3}\sinh\left[\frac13\,
\mathrm{arsinh}\left(\frac{3\sqrt3}{2}\frac{N}{n_*}\right)\right].
\label{root}
\end{equation}

For $\nu\ll1$ the cubic term is small and $n\simeq N$. At $u=1$ the two terms are equal: half the donors are compensated at $N=2n_*$. For $\nu\gg1$ write $s=\nu^{1/3}$ and $u=s+\delta$. To leading order,
\begin{equation}
s^3+3s^2\delta+s=s^3
\quad\Rightarrow\quad \delta=-\frac{1}{3s}.
\end{equation}
Therefore
\begin{equation}
u\simeq\nu^{1/3}-\frac{1}{3\nu^{1/3}},\qquad
n\to\left(\frac{N}{3K}\right)^{1/3}
=N_c\left(\frac{N}{3N_s}\right)^{1/3}e^{E_0/3kT}. \label{cube}
\end{equation}
Adding donors raises $E_F$, which lowers the cost of each vacancy by three times the rise. The new vacancies absorb nearly all the added electrons.

The local exponent shows how soon this limit is reached. From $dN/dn=1+9Kn^2=1+3u^2$ and $N/n=1+u^2$,
\begin{equation}
\alpha\equiv\frac{d\ln n}{d\ln N}
=\frac{N/n}{dN/dn}=\frac{1+u^2}{1+3u^2}
=\frac13+\frac{2}{3(1+3u^2)}. \label{slope}
\end{equation}
It falls from 1 to $1/3$. An excess of 5\% relative to $1/3$ means $2/(1+3u^2)=0.05$, so $u^2=13$ and $\nu=u(1+u^2)\simeq50$. In the ideal model, an exponent within 5\% of $1/3$ thus needs a donor content of at least about fifty times $n_*$.

\subsection*{If the donor chemical potential is fixed as well}

The formation energy of a positive donor contains $+E_F$, so $D\propto e^{-E_F/kT}\propto1/n$. Write $D=A/n$, where $A$ grows exponentially with the donor chemical potential. Neutrality, multiplied by $n$, becomes
\begin{equation}
n^2+3Kn^4=A .
\end{equation}
When the quartic term dominates, $n\propto A^{1/4}$ and $D=A/n\propto A^{3/4}$. Eliminating $A$ returns $n\propto D^{1/3}$. The cube-root law relates electron density to donor content, not to donor activity.

\section{Worked example}

The parameters are rough, rounded values for donor-doped $\beta$-Ga$_2$O$_3$ equilibrated in an oxygen-rich ambient: $T=1200$ K, effective mass $0.28\,m_e$, $N_s=3.8\times10^{22}$ cm$^{-3}$ and $E_0=-1.5$ eV. They give $kT=0.1034$ eV and $N_c=2.974\times10^{19}$ cm$^{-3}$. Then
\begin{align}
K&=\frac{3.8\times10^{22}}{(2.974\times10^{19})^3}\,e^{1.5/0.1034}
=2.88\times10^{-30}\ \mathrm{cm^6},\\
n_*&=(3K)^{-1/2}=3.40\times10^{14}\ \mathrm{cm^{-3}}.
\end{align}
For $N=10^{17}$ cm$^{-3}$, $\nu=293.9$. Equation \eqref{root} gives $u=6.60$ and $n=2.245\times10^{15}$ cm$^{-3}$. The pure cube-root form gives $2.262\times10^{15}$ cm$^{-3}$, which is 0.8\% higher.

The table comes from a numerical root search for the $E_F$ that makes the crystal neutral. It uses the Fermi--Dirac integral of a parabolic band and includes holes, doubly negative vacancies and the finite number of sites. $T$ and $E_0$ are held fixed, and the last column is the limit \eqref{cube}.
\begin{center}
\begin{tabular}{ccccc}
$N$ & $n$ & $3V/N$ & $\alpha$ & cube root\\
(cm$^{-3}$) & (cm$^{-3}$) & & & (cm$^{-3}$)\\
$10^{14}$ & $9.30\times10^{13}$ & 0.070 & 0.878 & $2.26\times10^{14}$\\
$10^{15}$ & $4.09\times10^{14}$ & 0.591 & 0.458 & $4.87\times10^{14}$\\
$10^{16}$ & $1.01\times10^{15}$ & 0.899 & 0.357 & $1.05\times10^{15}$\\
$10^{17}$ & $2.24\times10^{15}$ & 0.977 & 0.338 & $2.26\times10^{15}$\\
$10^{18}$ & $4.87\times10^{15}$ & 0.995 & 0.334 & $4.87\times10^{15}$
\end{tabular}
\end{center}
In the first row the limiting formula exceeds the donor content itself, because $N$ lies below $n_*$, where $\nu^{1/3}>\nu$. From $10^{17}$ to $10^{18}$ cm$^{-3}$, ten times more donors raise $n$ by a factor of 2.17, close to $10^{1/3}=2.15$.

The negative $E_0$ does not mean that vacancies form without limit. At $N=10^{17}$ cm$^{-3}$ the Fermi level is $-0.982$ eV, so the actual formation energy is $-1.5+3(0.982)\simeq1.45$ eV.

\section{Carrier statistics and other charge states}

The heavy-doping regime fits within Boltzmann statistics if $n_*\ll N_c$. Setting $n_*=N_c$ gives $3KN_c^2=1$, or
\begin{equation}
E_0=kT\ln\frac{3N_s}{N_c}=0.85\ \mathrm{eV}
\end{equation}
for the example's $T$, $N_s$ and $N_c$. The vacancy energy must lie well below this value.

In a degenerate band the exponent changes. Let $\eta=E_F/kT$, $g$ the density of states and $f$ the Fermi function. Then
\begin{equation}
\frac{dn}{d\eta}=\int g f(1-f)\,dE<\int g f\,dE=n ,
\end{equation}
so $d\ln n/d\eta<1$. Dilute vacancies still follow $V\propto e^{3\eta}$. When $N\simeq3V$, $d\ln N/d\eta=3$ and $\alpha=\frac13\,d\ln n/d\eta<\frac13$. With $E_0$ changed to $1.0$ eV and $N=3\times10^{21}$ cm$^{-3}$, the same numerical solution gives $n=2.84N_c$ and $\alpha=0.18$. The fall below $1/3$ comes from the statistics. The solution lets vacancies exclude one another from sites, which changes the exponent by less than 0.01; excluding the sites taken by donors as well would raise it to about 0.20. At such densities the two host chemical potentials cannot both stay fixed. These exclusion factors belong to a fixed gallium potential; with the oxygen potential fixed, new sites are built from the gas, $V/N_s$ carries no such factor and the exponent is 0.177. The case is only an illustration, because defects at that density are not non-interacting.

In the main example $n/N_c=7.55\times10^{-5}$, so degeneracy is negligible. With a rough hot gap of 4.0 eV and hole mass of $3m_e$, the hole density is $2\times10^8$ cm$^{-3}$, also negligible. A doubly negative vacancy holds one electron fewer, so its ratio to the triply negative one varies as $e^{-E_F/kT}\propto1/n$. For a transition level 2.0 eV below the band edge and a spin factor of 2, the ratio is $1.1\times10^{-4}$.

\section{Donor--vacancy complexes}

Attraction between positive donors and negative vacancies can remove the cube-root law. Suppose a donor can occupy any of $z$ sites next to a vacancy, with binding energy $E_b$. Let $P$ be the pair density. A pair has $zN_s$ configurations per volume, so equality of chemical potentials for $V+D\rightleftharpoons P$ reads
\begin{equation}
-E_b+kT\ln\frac{P}{zN_s}=kT\ln\frac{V}{N_s}+kT\ln\frac{D}{N_s}.
\end{equation}
Exponentiation gives
\begin{equation}
P=\beta_1VD,\qquad \beta_1=\frac{z}{N_s}e^{E_b/kT}.
\end{equation}
Likewise, a complex with $j$ donors has density $Kn^3\beta_jD^j$ and charge $-(3-j)$. Charge balance and donor counting become
\begin{align}
D&=n+Kn^3(3+2\beta_1D+\beta_2D^2),\label{cc}\\
N&=D+Kn^3(\beta_1D+2\beta_2D^2+3\beta_3D^3).\label{count}
\end{align}
Three limits follow at large $D$, where $n\ll D$.
\begin{itemize}
\item Pairs only: \eqref{cc} gives $2\beta_1Kn^3=1$. The electron density saturates at $(2\beta_1K)^{-1/3}$.
\item Up to two donors: $\beta_2Kn^3D=1$, so $n\propto D^{-1/3}$. The two-donor complexes have density $D$, hence $N\simeq3D$ and $n\propto N^{-1/3}$.
\item Up to three donors: the neutral complex does not enter \eqref{cc}, so again $n\propto D^{-1/3}$. It dominates \eqref{count} with $N\simeq3(\beta_3/\beta_2)D^2$, hence $n\propto N^{-1/6}$.
\end{itemize}
More donors can therefore mean fewer electrons. The cube-root law requires $\beta_jD^j\ll1$ for each complex. For pairs this means
\begin{equation}
E_b<kT\ln\frac{N_s}{zN}
\end{equation}
by a margin of several $kT$. With $z=10$ and $N=10^{17}$ cm$^{-3}$ the right side is 1.09 eV.

Solving \eqref{cc} and \eqref{count} numerically with pairs only, at this $N$, gives:
\begin{center}
\begin{tabular}{cccc}
$E_b$ (eV) & $\beta_1N$ & $n$ (cm$^{-3}$) & $\alpha$\\
0.50 & 0.0033 & $2.24\times10^{15}$ & 0.337\\
1.00 & 0.42 & $2.02\times10^{15}$ & 0.253\\
1.31 & 8.3 & $1.18\times10^{15}$ & 0.068
\end{tabular}
\end{center}
The first two energies are chosen values. The third is the attraction of point charges $-3$ and $+1$ at 0.33 nm in a medium of relative permittivity 10. It neglects lattice relaxation and chemical bonding, so it is a rough scale and not a computed binding energy. If the binding is that strong, the cube-root law does not apply to this example, and larger complexes already matter: with the same point charges on ten neighbouring sites of a close-packed shell, two-donor complexes number about 15\% of the pairs at this $N$ and lower the exponent from 0.068 to about 0.05.

\section{Long-range interactions}

Even unbound charges are correlated. In Debye--H\"uckel theory a charge $q$, in units of $e$, has its chemical potential lowered by $q^2kT\ell\kappa/2$, with
\begin{equation}
\ell=\frac{e^2}{4\pi\epsilon kT},\qquad
\kappa^2=4\pi\ell(9V+D+n).
\end{equation}
The vacancy gains $9\ell\kappa/2$ in units of $kT$, while removing three electrons loses $3\ell\kappa/2$. The net effect is $V=Kn^3e^{3\ell\kappa}$. At heavy doping $3V\simeq D=N$, so $9V+D+n\simeq4N$ and $\kappa\propto N^{1/2}$. Then
\begin{equation}
n\simeq\left(\frac{N}{3K}\right)^{1/3}e^{-\ell\kappa},\qquad
\alpha\simeq\frac13-\frac{\ell\kappa}{2}.
\end{equation}
With relative permittivity 10, solving neutrality with this factor gives $n=2.0\times10^{15}$ cm$^{-3}$ and $\alpha=0.28$ at $N=10^{17}$ cm$^{-3}$. At $10^{18}$ cm$^{-3}$ it gives $3.4\times10^{15}$ cm$^{-3}$ and $\alpha=0.15$. For a vacancy of charge $-3$, weak coupling requires $9\ell\kappa\ll1$. This quantity is about 1.0 at $10^{17}$ cm$^{-3}$ and 3.3 at $10^{18}$ cm$^{-3}$, so the first result is a rough estimate and the second lies outside the range of the theory. At $N=50n_*$ it is already about 0.4, so this example has no donor range where the ideal exponent is close to $1/3$ and the coupling is also very weak. In this estimate the exponent passes through $1/3$ as $N$ rises and does not settle there. This correction and the pair correction overlap and should not simply be multiplied.

\section{Cooling and comparison with real material}

If defects freeze at 1200 K, vacancies keep their charge and holes remain negligible, the net donor charge available to electrons is conserved. At the temperature of use $T'$, some electrons return to donors. For a donor depth $E_d$ and a spin factor of 2, the ratio of neutral to ionized donors is $bn$, with $b=(2/N_c')e^{E_d/kT'}$ and $N_c'$ the band density at $T'$. Let $n_h$ be the hot electron density. The neutral donors hold $n_h-n$ electrons. In strongly compensated material the ionized density stays close to $N$, so
\begin{equation}
n_h-n\simeq bnN\quad\Rightarrow\quad n\simeq\frac{n_h}{1+bN}.
\end{equation}
For $E_d=0.04$ eV and $T'=300$ K, the numerical neutrality solution gives $n=1.79\times10^{15}$ cm$^{-3}$, 20\% below the hot value. This figure assumes flat bands. The frozen charges leave potential fluctuations of about $kT(\ell\kappa)^{1/2}\simeq35$ meV, larger than $kT'$, and raise the donor level by about $kT\ell\kappa\simeq12$ meV on average. A rough Gaussian estimate of these effects reduces the loss to about 13\%. Since the loss grows with $N$, a room-temperature plot of $n$ against $N$ can have an exponent below that at the equilibration temperature.

$\beta$-Ga$_2$O$_3$ is studied for power devices. Layers whose electron density is close to their donor content can be grown, and the model's 98\% compensation at $10^{17}$ cm$^{-3}$ does not describe them. Two inputs are open to doubt: full vacancy equilibrium in an oxygen-rich ambient, and the value of $E_0$. Even in full equilibrium, $E_0=-0.1$ eV in place of $-1.5$ eV would give $n\simeq0.91N$ at this donor content. If no vacancies form, $n=N$, which is 45 times the model result. The model also merges two kinds of cation site and split vacancies into one effective defect. The value of $E_0$ is uncertain by at least tenths of an eV and depends strongly on the ambient. Calculated formation energies are often quoted for an oxygen-rich limit referred to the O$_2$ molecule at 0 K. In oxygen gas at 1200 K and 1 atm the chemical potential per oxygen atom is about 1.35 eV lower. With 1.5 oxygen atoms per gallium atom, this raises $E_0$ by about 2.0 eV, thermal terms of the solid aside. With this term alone, the example's $-1.5$ eV would correspond to about $-3.5$ eV at that limit, and a tabulated value must be corrected before use. A tabulated $-1.5$ eV would become about $+0.5$ eV, and the model would then give $n\simeq N$ at $N=10^{17}$ cm$^{-3}$, with almost no compensation. Two further thermal terms are not small. The vibrational free energy of the 1.5 oxygen atoms built into the solid lowers $E_0$ by roughly 0.35 to 0.55 eV in a Debye model. The band edge also moves: the gap shrinks from about 4.8 eV to the 4.0 eV used above, and any drop of the conduction-band edge relative to the vacancy level raises $E_0$ by three times that drop, up to 2.4 eV. Assigning half of the shrinkage to the band edge would change $-1.5$ eV to $-0.3$ eV and give $n\simeq0.7N$ at this donor content. A value converted from 0 K is therefore uncertain by about an eV. By \eqref{cube}, raising $E_0$ by 0.1 eV multiplies $n$ by $e^{0.1/3kT}=1.38$. A formation entropy of $3k$, omitted here, would multiply $n$ by $e^{-1}=0.37$.

\section{Procedure for use}

\begin{enumerate}
\item Evaluate $E_0$ at the host chemical potentials of the anneal, and compute $K$ and $n_*$ at its temperature.
\item Obtain $n$ from \eqref{root} and the exponent from \eqref{slope}. Use \eqref{cube} only when $N\gg n_*$.
\item Check $n\ll N_c$, $\beta_jD^j\ll1$ and $9\ell\kappa\ll1$. If the first fails, solve neutrality for $E_F$ with Fermi--Dirac statistics; if the second fails, solve \eqref{cc} and \eqref{count}; if the third fails, treat the ideal result as a rough estimate only.
\item For a cooled sample, keep the defect densities fixed and recompute donor occupation at the temperature of use.
\end{enumerate}
